# Piezoresistance of a [110] p-type silicon channel under longitudinal compression: a numerical check

```python
# Result under test: for current and uniaxial stress X along [110] in a cubic
# crystal, (resistance change)/R = (pi11 + pi12 + pi44)/2 * X, tension positive.
# pi11, pi12, pi44: piezoresistance coefficients in crystal axes, with
# delta rho_xy / rho = pi44 * X_xy (tensor components, no factor 2).
# A six-band strained valence model (constant relaxation time) tests the sign
# and sizes neglected effects. Its silicon parameters are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, ai_zeros

UNIT = 1e-11
pi11, pi12, pi44 = 6.6 * UNIT, -1.1 * UNIT, 138.1 * UNIT
stress = -100e6
resistance = 1000.0
channel = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
width = np.array([-1.0, 1.0, 0.0]) / np.sqrt(2)
normal = np.array([0.0, 0.0, 1.0])
axes = np.array([channel, width, normal])


def cubic_tensor(c11, c12, c44):
    tensor = np.zeros((3, 3, 3, 3))
    for i in range(3):
        for j in range(3):
            tensor[i, i, j, j] = c11 if i == j else c12
            if i != j:
                tensor[i, j, i, j] = tensor[i, j, j, i] = c44 / 2
    return tensor


def rotate(tensor, rotation):
    return np.einsum('ai,bj,ck,dl,ijkl->abcd', rotation, rotation,
                     rotation, rotation, tensor, optimize=True)


# Tensor rotation against the derived coefficients.
piezo = cubic_tensor(pi11, pi12, pi44)
rotated = rotate(piezo, axes)
pi_long = (pi11 + pi12 + pi44) / 2
pi_trans = (pi11 + pi12 - pi44) / 2
assert np.isclose(rotated[0, 0, 0, 0], pi_long, rtol=1e-12)
assert np.isclose(rotated[0, 0, 1, 1], pi_trans, rtol=1e-12)
assert abs(rotated[0, 1, 0, 0]) < 1e-12 * pi_long
assert abs(rotated[0, 2, 0, 0]) < 1e-12 * pi_long

# An isotropic medium must look the same in every frame: tests the shear factor.
isotropic = cubic_tensor(5.0, 2.0, 3.0)
random_frame = np.linalg.qr(np.random.default_rng(2).normal(size=(3, 3)))[0]
assert np.allclose(rotate(isotropic, random_frame), isotropic, atol=1e-12)

# In-plane angular law against direct tensor contraction.
angles = np.linspace(0, np.pi / 2, 91)
directions = np.stack([np.cos(angles), np.sin(angles), 0 * angles], axis=1)
scan = np.einsum('ni,nj,nk,nl,ijkl->n', directions, directions,
                 directions, directions, piezo, optimize=True)
law = pi11 - (pi11 - pi12 - pi44) * np.sin(2 * angles)**2 / 2
assert np.allclose(scan, law, rtol=1e-11, atol=1e-20)
best_angle = np.degrees(angles[np.argmax(scan)])
assert abs(best_angle - 45) < 1e-9

stress_crystal = stress * np.outer(channel, channel)
rho_change = np.einsum('ijkl,kl->ij', piezo, stress_crystal)
relative_change = channel @ rho_change @ channel
assert np.isclose(relative_change, pi_long * stress, rtol=1e-12)
conductance_gain = 1 / (1 + relative_change) - 1

# Elastic strain and the change of length and cross-section.
s11, s12, s44 = 7.68e-12, -2.14e-12, 12.6e-12


def strain_tensor(x):
    t = x * np.outer(channel, channel)
    diagonal = s11 * np.diag(t) + s12 * (np.trace(t) - np.diag(t))
    return np.diag(diagonal) + s44 / 2 * (t - np.diag(np.diag(t)))


strain = strain_tensor(stress)
stretch = [1 + a @ strain @ a for a in axes]
geometry_factor = stretch[0] / (stretch[1] * stretch[2])
geometry_change = geometry_factor - 1
total_change = (1 + relative_change) * geometry_factor - 1
assert abs(geometry_change) < 0.05 * abs(relative_change)

# Six-band valence Hamiltonian; energies in eV, wave vectors in 1/nm.
gamma1, gamma2, gamma3 = 4.285, 0.339, 1.446
spin_orbit, shear_b, shear_d = 0.044, -2.1, -4.9
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
k_parameters = (-kinetic * (gamma1 + 4 * gamma2),
                -kinetic * (gamma1 - 2 * gamma2), -6 * kinetic * gamma3)
strain_parameters = (2 * shear_b, -shear_b, np.sqrt(3) * shear_d)
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
H_so = spin_orbit / 3 * sum(np.kron(pauli[i], -1j * levi[i]) for i in range(3))


def p_state_matrix(t, parallel, perpendicular, mixed):
    eye = np.eye(3)
    trace = np.trace(t, axis1=-2, axis2=-1)[..., None, None]
    return (mixed * t * (1 - eye)
            + eye * (parallel * t + perpendicular * (trace - t)))


def hamiltonian(k, x):
    kk = k[:, :, None] * k[:, None, :]
    h3 = (p_state_matrix(kk, *k_parameters)
          + p_state_matrix(strain_tensor(x), *strain_parameters))
    return np.kron(np.eye(2), h3) + H_so


def slope_matrix(k, e):
    t = k[:, :, None] * e[None, None, :] + e[None, :, None] * k[:, None, :]
    return np.kron(np.eye(2), p_state_matrix(t, *k_parameters))


def bands(x, n_angle, n_radius):
    # One octant in channel axes; the other seven follow by symmetry.
    a, wa = np.polynomial.legendre.leggauss(n_angle)
    r, wr = np.polynomial.legendre.leggauss(n_radius)
    a, wa, r, wr = (a + 1) / 2, wa / 2, (r + 1) / 2, wr / 2
    k_max = 6.0
    radius, cosine, phi = np.meshgrid(k_max * r**2, a, a * np.pi / 2,
                                      indexing='ij')
    weight = (wr * 2 * k_max * r)[:, None, None] * radius**2
    weight = weight * wa[None, :, None] * (wa * np.pi / 2)[None, None, :]
    sine = np.sqrt(1 - cosine**2)
    local = np.stack([radius * sine * np.cos(phi),
                      radius * sine * np.sin(phi), radius * cosine], axis=-1)
    k = local.reshape(-1, 3) @ axes
    energy, states = np.linalg.eigh(hamiltonian(k, x))
    speeds = []
    for e in (channel, normal):
        product = slope_matrix(k, e) @ states
        speeds.append(np.sum(states.conj() * product, axis=1).real)
    return weight.ravel()[:, None], -energy, speeds


def conductivity(data, density, temperature, component=0):
    # density in 1/cm3; result in arbitrary units common to all calls
    weight, energy, speeds = data
    kT = const.k * temperature / const.e

    def mismatch(mu):
        filled = expit((mu - energy) / kT)
        return np.log(8 * np.sum(weight * filled) / (2 * np.pi)**3
                      * 1e21 / density)

    mu = brentq(mismatch, -1.0, 0.4)
    f = expit((mu - energy) / kT)
    return np.sum(weight * speeds[component]**2 * f * (1 - f)) / kT


def band_response(data, density, temperature):
    zero, compressed, stretched = [conductivity(d, density, temperature)
                                   for d in data]
    down, up = zero / compressed - 1, zero / stretched - 1
    return down, (down - up) / 2, (down + up) / 2


stresses = (0.0, stress, -stress)
coarse = [bands(x, 20, 28) for x in stresses]
fine = [bands(x, 28, 36) for x in stresses]
light_density = 1e15
sheet_density, thickness_nm = 1e13, 3.0
channel_density = sheet_density / (thickness_nm * 1e-7)
coarse_result = band_response(coarse, light_density, 300)
band_change, band_linear, band_even = band_response(fine, light_density, 300)
hot_linear = band_response(fine, light_density, 400)[1]
dense_linear = band_response(fine, channel_density, 300)[1]

# Cubic symmetry, grid convergence, and the sign of the response.
sigma_channel = conductivity(fine[0], light_density, 300, 0)
sigma_normal = conductivity(fine[0], light_density, 300, 1)
assert abs(sigma_channel / sigma_normal - 1) < 0.01
assert abs(coarse_result[1] / band_linear - 1) < 0.02
assert band_change < 0 and relative_change < 0
assert abs(band_even) < abs(band_linear) / 3

# Band edge under compression: which band is on top, and its channel mass.
small_k = 0.02
edge = np.linalg.eigvalsh(hamiltonian(np.zeros((1, 3)), stress))[0]
near = np.linalg.eigvalsh(hamiltonian(small_k * channel[None, :], stress))[0]
stress_splitting = edge[5] - edge[3]
upper_mass = kinetic * small_k**2 / (edge[5] - near[5])
lower_mass = kinetic * small_k**2 / (edge[3] - near[3])
assert 0 < upper_mass < lower_mass

# Confinement in a triangular well, mean field of the inversion charge.
permittivity = 11.7
field = (const.e * sheet_density * 1e4
         / (2 * permittivity * const.epsilon_0))
field_nm = field * 1e-9
airy = -ai_zeros(1)[0][0]
heavy_z, light_z = 1 / (gamma1 - 2 * gamma2), 1 / (gamma1 + 2 * gamma2)
levels = [airy * (kinetic / m * field_nm**2)**(1 / 3)
          for m in (heavy_z, light_z)]
confinement_splitting = levels[1] - levels[0]
assert confinement_splitting > stress_splitting

print("INPUTS")
print(f"pi11, pi12, pi44 = {pi11/UNIT:.1f}, {pi12/UNIT:.1f}, "
      f"{pi44/UNIT:.1f} 1e-11/Pa")
print(f"stress along [110] = {stress/1e6:.0f} MPa")
print(f"unstressed resistance = {resistance:.0f} ohm")
print("ROTATION")
print(f"stress xx, yy, xy = {stress_crystal[0,0]/1e6:.1f}, "
      f"{stress_crystal[1,1]/1e6:.1f}, {stress_crystal[0,1]/1e6:.1f} MPa")
print(f"resistivity change xx = {100*rho_change[0,0]:.3f} %")
print(f"resistivity change yy = {100*rho_change[1,1]:.3f} %")
print(f"resistivity change xy = {100*rho_change[0,1]:.3f} %")
print(f"longitudinal [110] coefficient = {pi_long/UNIT:.1f} 1e-11/Pa")
print(f"transverse in-plane coefficient = {pi_trans/UNIT:.1f} 1e-11/Pa")
print(f"in-plane angle of largest coefficient = {best_angle:.0f} deg")
print("RESULT")
print(f"relative resistance change = {100*relative_change:.2f} %")
print(f"resistance change = {resistance*relative_change:.1f} ohm")
print(f"final resistance = {resistance*(1+relative_change):.1f} ohm")
print(f"conductance gain = {100*conductance_gain:.2f} %")
print(f"change if pi11 were used unrotated = {100*pi11*stress:.2f} %")
print("DIMENSIONS (rough compliances)")
print(f"s11, s12, s44 = {s11*1e12:.2f}, {s12*1e12:.2f}, "
      f"{s44*1e12:.1f} 1e-12/Pa")
print(f"strain along channel = {100*(stretch[0]-1):.4f} %")
print(f"resistance change from dimensions = {100*geometry_change:.3f} %")
print(f"total with dimensions = {100*total_change:.2f} %")
print("BAND MODEL (constant relaxation time, rough parameters)")
print(f"gamma1, gamma2, gamma3 = {gamma1}, {gamma2}, {gamma3} (no unit)")
print(f"spin-orbit splitting = {1000*spin_orbit:.0f} meV")
print(f"deformation potentials b, d = {shear_b}, {shear_d} eV")
print(f"band splitting by stress = {1000*stress_splitting:.2f} meV")
print(f"upper band-edge mass along channel = {upper_mass:.3f} m0")
print(f"lower band-edge mass along channel = {lower_mass:.3f} m0")
print(f"light hole density = {light_density:.0e} 1/cm3")
print(f"model change at 300 K = {100*band_change:.2f} %")
print(f"part linear in stress = {100*band_linear:.2f} %")
print(f"part even in stress = {100*band_even:.3f} %")
print(f"linear part, 400 K over 300 K = {hot_linear/band_linear:.2f}")
print("INVERSION CHANNEL")
print(f"sheet density = {sheet_density:.0e} 1/cm2")
print(f"assumed thickness = {thickness_nm:.0f} nm")
print(f"volume density = {channel_density:.2e} 1/cm3")
print(f"linear part, dense over light = {dense_linear/band_linear:.2f}")
print(f"relative permittivity = {permittivity} (no unit)")
print(f"mean field = {field*1e-8:.2f} MV/cm")
print(f"normal masses, heavy and light = {heavy_z:.3f}, {light_z:.3f} m0")
print(f"confinement splitting, no band mixing = {1000*confinement_splitting:.1f} meV")
print("all good")
```

It prints:

```
INPUTS
pi11, pi12, pi44 = 6.6, -1.1, 138.1 1e-11/Pa
stress along [110] = -100 MPa
unstressed resistance = 1000 ohm
ROTATION
stress xx, yy, xy = -50.0, -50.0, -50.0 MPa
resistivity change xx = -0.275 %
resistivity change yy = -0.275 %
resistivity change xy = -6.905 %
longitudinal [110] coefficient = 71.8 1e-11/Pa
transverse in-plane coefficient = -66.3 1e-11/Pa
in-plane angle of largest coefficient = 45 deg
RESULT
relative resistance change = -7.18 %
resistance change = -71.8 ohm
final resistance = 928.2 ohm
conductance gain = 7.74 %
change if pi11 were used unrotated = -0.66 %
DIMENSIONS (rough compliances)
s11, s12, s44 = 7.68, -2.14, 12.6 1e-12/Pa
strain along channel = -0.0592 %
resistance change from dimensions = -0.084 %
total with dimensions = -7.26 %
BAND MODEL (constant relaxation time, rough parameters)
gamma1, gamma2, gamma3 = 4.285, 0.339, 1.446 (no unit)
spin-orbit splitting = 44 meV
deformation potentials b, d = -2.1, -4.9 eV
band splitting by stress = 3.86 meV
upper band-edge mass along channel = 0.144 m0
lower band-edge mass along channel = 0.501 m0
light hole density = 1e+15 1/cm3
model change at 300 K = -5.42 %
part linear in stress = -5.65 %
part even in stress = 0.228 %
linear part, 400 K over 300 K = 0.75
INVERSION CHANNEL
sheet density = 1e+13 1/cm2
assumed thickness = 3 nm
volume density = 3.33e+19 1/cm3
linear part, dense over light = 0.79
relative permittivity = 11.7 (no unit)
mean field = 0.77 MV/cm
normal masses, heavy and light = 0.277, 0.201 m0
confinement splitting, no band mixing = 24.6 meV
all good
```
